# Nusselt numbers for laminar flow between uniformly heated parallel plates: verification in Python

```python
"""Heat transfer in developed laminar flow between parallel plates.

Result under test: with uniform fluxes q1, q2 into the fluid at walls 1, 2,
    Nu1 = q1*(2b)/(k*(T1-Tb)) = 140/(26-9r),   r = q2/q1,
so Nu = 140/17 for equal heating and 70/13 with wall 2 insulated.
b: gap, k: fluid conductivity, T1: temperature of wall 1,
Tb: velocity-weighted (bulk) temperature, U: mean speed,
alpha: thermal diffusivity.  Scaled variables: eta = y/b,
X = x*alpha/(U*b^2), wall flux g = q*b/k (a temperature).
"""
import numpy as np
import sympy as sp
from scipy import constants, sparse
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve


def nu_formula(r):
    return 140.0 / (26.0 - 9.0 * r)


# ---- Exact integration from the differential equations ----
e, s, r_sym, G = sp.symbols("e s r G")
c1 = sp.symbols("c1")
u_try = -G * e**2 / 2 + c1 * e
u_try = u_try.subs(c1, sp.solve(u_try.subs(e, 1), c1)[0])
G_exact = sp.solve(sp.integrate(u_try, (e, 0, 1)) - 1, G)[0]
u_exact = sp.expand(u_try.subs(G, G_exact))
slope = -1 + (1 + r_sym) * sp.integrate(u_exact.subs(e, s), (s, 0, e))
temp = sp.integrate(sp.expand(slope).subs(e, s), (s, 0, e))
bulk_exact = sp.integrate(sp.expand(u_exact * temp), (e, 0, 1))
excess1 = sp.simplify(-bulk_exact)
excess2 = sp.simplify(temp.subs(e, 1) - bulk_exact)
assert sp.simplify(2 / excess1 - 140 / (26 - 9 * r_sym)) == 0
assert sp.simplify(excess2 - (26 * r_sym - 9) / sp.Integer(70)) == 0
nu_two_exact = sp.simplify((2 / excess1).subs(r_sym, 1))
nu_one_exact = sp.simplify((2 / excess1).subs(r_sym, 0))
assert nu_two_exact == sp.Rational(140, 17)
assert nu_one_exact == sp.Rational(70, 13)


# ---- Finite-volume velocity and conduction operator ----
def channel(n):
    """Cell centres, velocity (mean 1), pressure constant, conduction."""
    h = 1.0 / n
    off = -np.ones(n - 1)
    diag_v = np.full(n, 2.0)
    diag_v[[0, -1]] = 3.0          # no slip at the walls
    diag_t = np.full(n, 2.0)
    diag_t[[0, -1]] = 1.0          # flux supplied as a source
    visc = (np.diag(diag_v) + np.diag(off, 1) + np.diag(off, -1)) / h**2
    cond = (np.diag(diag_t) + np.diag(off, 1) + np.diag(off, -1)) / h**2
    u = np.linalg.solve(visc, np.ones(n))
    pressure_constant = 1.0 / u.mean()
    return (np.arange(n) + 0.5) * h, u / u.mean(), pressure_constant, cond


n_cells = 400
h = 1.0 / n_cells
eta, u, pressure_constant, cond = channel(n_cells)
assert np.max(np.abs(u - 6 * eta * (1 - eta))) < 1e-4
assert abs(pressure_constant - 12) < 1e-3
dissipation = (np.sum(np.diff(u)**2) / h
               + 2 * (u[0]**2 + u[-1]**2) / h)
assert abs(dissipation - 12) < 1e-3

# ---- Entrance problem: uniform inlet temperature, no assumed limit ----
root_u = np.sqrt(u)
rates, modes = np.linalg.eigh(cond / np.outer(root_u, root_u))
assert abs(rates[0]) < 1e-5 and rates[1] > 1


def entrance(X, g1, g2):
    """Wall excesses over bulk, and bulk rise, at scaled distance X."""
    source = np.zeros(n_cells)
    source[0], source[-1] = g1 / h, g2 / h
    growth = np.empty(n_cells)
    growth[0] = X                  # uniform mode: pure energy storage
    growth[1:] = -np.expm1(-rates[1:] * X) / rates[1:]
    theta = modes @ ((modes.T @ (source / root_u)) * growth) / root_u
    bulk = np.mean(u * theta)
    return (theta[0] + g1 * h / 2 - bulk,
            theta[-1] + g2 * h / 2 - bulk, bulk)


for r in (-1.0, 0.0, 0.5, 1.0, 2.0):
    d1, d2, tb = entrance(3.0, 1.0, r)
    assert abs(2 / d1 / nu_formula(r) - 1) < 3e-4
    assert abs(d2 - (26 * r - 9) / 70) < 1e-4
    assert abs(tb - (1 + r) * 3.0) < 1e-4
d_zero = entrance(3.0, 1.0, 26 / 9)[0]
assert abs(d_zero) < 1e-4          # heat flows with wall at bulk temperature
fd_one = 2 / entrance(3.0, 1.0, 0.0)[0]
fd_two = 2 / entrance(3.0, 1.0, 1.0)[0]


# ---- Strong axial conduction, zero-gradient outlet ----
def axial_conduction(r, peclet=2.0, length=16.0, nx=160, ny=60):
    """Nu1 and bulk slope halfway along; peclet = U*b/alpha."""
    _, uy, _, ky = channel(ny)
    dx = length / nx
    ones = np.ones(nx - 1)
    first = sparse.diags([-ones, ones], [-1, 1]).tolil()
    first[nx - 1, nx - 1] = 1.0
    second = sparse.diags([ones, -2 * np.ones(nx), ones],
                          [-1, 0, 1]).tolil()
    second[nx - 1, nx - 1] = -1.0
    matrix = (peclet * sparse.kron(first / (2 * dx), sparse.diags(uy))
              - sparse.kron(second / dx**2, sparse.identity(ny))
              + sparse.kron(sparse.identity(nx), sparse.csr_matrix(ky)))
    source = np.zeros((nx, ny))
    source[:, 0], source[:, -1] = ny, r * ny
    t = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, ny)
    tb = t @ uy / ny
    i = nx // 2
    return (2 / (t[i, 0] + 0.5 / ny - tb[i]),
            (tb[i + 1] - tb[i - 1]) / (2 * dx) * peclet)


nu_axial = {}
for r in (0.0, 1.0):
    nu_axial[r], balance = axial_conduction(r)
    assert abs(nu_axial[r] / nu_formula(r) - 1) < 3e-3
    assert abs(balance / (1 + r) - 1) < 2e-3


# ---- Quadrature with viscosity proportional to exp(-sens*(T-Tb)) ----
def nu_viscosity(g1, g2, sens):
    z = np.linspace(0, 1, 4001)
    theta = np.zeros_like(z)
    for _ in range(60):
        fluidity = np.exp(sens * theta)
        centre = trapezoid(z * fluidity, z) / trapezoid(fluidity, z)
        v = cumulative_trapezoid((centre - z) * fluidity, z, initial=0)
        v /= trapezoid(v, z)
        grad = -g1 + (g1 + g2) * cumulative_trapezoid(v, z, initial=0)
        new = cumulative_trapezoid(grad, z, initial=0)
        new -= trapezoid(v * new, z)
        change = np.max(np.abs(new - theta))
        theta = new
    assert change < 1e-8 * max(1.0, abs(g1))
    return 2 * g1 / theta[0]


for r in (0.0, 1.0):
    assert abs(nu_viscosity(1.0, r, 0.0) / nu_formula(r) - 1) < 1e-5

# ---- Example: water-cooled silicon cold plate, rough typical values ----
gap, length, width, speed = 100e-6, 20e-3, 10e-3, 0.5
flux, inlet = 20e4, 30.0                       # W/m2, deg C
k_f, rho, cp, mu = 0.63, 990.0, 4180.0, 0.6e-3  # warm water
visc_sens, k_sens, expansion = 0.018, 0.0015, 4.5e-4   # per K
k_si, t_si, leak = 130.0, 0.3e-3, 0.05
alpha = k_f / (rho * cp)
reynolds = rho * speed * 2 * gap / mu
prandtl = mu * cp / k_f
g = flux * gap / k_f
x_scale = speed * gap**2 / alpha
X_end = length / x_scale
assert reynolds < 2000

print(f"Nu equal heating, exact: {nu_two_exact} = {float(nu_two_exact):.4f}")
print(f"Nu one wall insulated, exact: {nu_one_exact}"
      f" = {float(nu_one_exact):.4f}")
print(f"Nu from entrance problem, two / one: {fd_two:.4f} / {fd_one:.4f}")
print(f"Nu with axial conduction (U b/alpha = 2), two / one:"
      f" {nu_axial[1.0]:.3f} / {nu_axial[0.0]:.3f}")
print(f"Gap: {gap*1e6:.0f} um; length: {length*1e3:.0f} mm;"
      f" width: {width*1e3:.0f} mm")
print(f"Mean speed: {speed:.1f} m/s; inlet: {inlet:.0f} deg C")
print(f"Flux per heated wall: {flux/1e4:.0f} W/cm2")
print(f"Water conductivity: {k_f:.2f} W/(m K); density: {rho:.0f} kg/m3")
print(f"Water heat capacity: {cp:.0f} J/(kg K);"
      f" viscosity: {mu*1e3:.1f} mPa s")
print(f"Reynolds number (on 2b): {reynolds:.0f}; Prandtl: {prandtl:.2f}")
print(f"Temperature scale q b/k: {g:.2f} K")

wall_out, rise = {}, {}
for name, r in (("One-sided", 0.0), ("Two-sided", 1.0)):
    nu = nu_formula(r)
    excess = 2 * g / nu
    rise[r] = (1 + r) * flux * length / (rho * cp * speed * gap)
    wall_out[r] = inlet + rise[r] + excess
    d_end, _, bulk_end = entrance(X_end, g, r * g)
    assert abs(bulk_end / rise[r] - 1) < 1e-4
    x5 = brentq(lambda X: 2 / entrance(X, 1.0, r)[0] / nu - 1.05,
                1e-3, 1.0) * x_scale
    if r == 0.0:
        x5_one = x5
    mids = (np.arange(200) + 0.5) / 200 * X_end
    mean_ratio = np.mean([entrance(X, g, r * g)[0] for X in mids]) / excess
    nu_var = nu_viscosity(g, r * g, visc_sens)
    assert nu_var > nu and mean_ratio < 1
    print(f"{name}: coefficient h = {nu*k_f/(2*gap)/1e4:.3f} W/(cm2 K)")
    print(f"{name}: wall excess over bulk = {excess:.2f} K")
    print(f"{name}: bulk rise = {rise[r]:.2f} K;"
          f" outlet wall = {wall_out[r]:.1f} deg C")
    print(f"{name}: Nu within 5% of limit after {x5*1e3:.2f} mm")
    print(f"{name}: local Nu at outlet = {2*g/d_end:.4f}")
    print(f"{name}: length-mean excess / developed = {mean_ratio:.3f}")
    print(f"{name}: Nu with variable viscosity = {nu_var:.3f}"
          f" ({100*(nu_var/nu-1):+.1f} %)")
assert x5_one > x5                 # lopsided heating develops more slowly

cold = entrance(3.0, g, 0.0)[1]
half = entrance(3.0, g / 2, g / 2)[0]
full = entrance(3.0, g, 0.0)[0]
assert abs(full / half - 52 / 17) < 2e-3
print(f"Insulated wall minus bulk: {cold:.2f} K")
print(f"Two-sided excess at half flux (same total heat): {half:.2f} K")
print(f"Excess ratio one/two-sided, same total heat: {full/half:.3f}")
lop = modes[:, 1] / root_u
sym = modes[:, 2] / root_u
assert np.max(np.abs(lop + lop[::-1])) < 1e-4 * np.max(np.abs(lop))
assert np.max(np.abs(sym - sym[::-1])) < 1e-4 * np.max(np.abs(sym))
print(f"Scaled decay rates, lopsided / symmetric mode:"
      f" {rates[1]:.2f} / {rates[2]:.2f}")
print(f"Their 1/e lengths: {x_scale/rates[1]*1e3:.2f} /"
      f" {x_scale/rates[2]*1e3:.2f} mm")

# ---- Sizes of neglected effects ----
reach = np.sqrt(4 * alpha * length / speed)
pressure_drop = 12 * mu * speed * length / gap**2
viscous_share = 12 * mu * speed**2 / gap / flux
rayleigh = (constants.g * expansion * (full - cold) * gap**3
            / (mu / rho * alpha))
solid_share = 2 * k_si * t_si / (rho * cp * speed * gap * length)
assert rayleigh < 100 and wall_out[1.0] < 100
print(f"Velocity entrance length, rough: {x5/prandtl*1e3:.2f} mm")
print(f"Viscosity sensitivity, rough: {100*visc_sens:.1f} %/K")
print(f"Viscosity ratio inlet/outlet, two-sided:"
      f" {np.exp(visc_sens*rise[1.0]):.2f}")
print(f"Conductivity change, mid-length to outlet, two-sided:"
      f" {100*k_sens*rise[1.0]/2:.1f} %")
print(f"Sideways heat diffusion reach: {reach*1e6:.0f} um")
print(f"Width share touched by side walls, rough:"
      f" {100*2*(gap+reach)/width:.1f} %")
print(f"Silicon wall: {k_si:.0f} W/(m K), {t_si*1e3:.1f} mm thick")
print(f"Axial heat in silicon / wall heat, two-sided:"
      f" {100*solid_share:.1f} %")
print(f"Nu change if lid brings {100*leak:.0f} % of flux:"
      f" {100*(nu_formula(leak)/nu_formula(0)-1):+.1f} %")
print(f"Pressure drop: {pressure_drop/1e3:.2f} kPa")
print(f"Viscous heat / wall heat, one-sided: {viscous_share:.1e}")
print(f"Rayleigh number, one-sided: {rayleigh:.2f}")
print(f"Two-sided outlet wall, away from side walls, below 100 deg C by:"
      f" {100-wall_out[1.0]:.1f} K")
print("tests ok")
```

Printed output:

```
Nu equal heating, exact: 140/17 = 8.2353
Nu one wall insulated, exact: 70/13 = 5.3846
Nu from entrance problem, two / one: 8.2353 / 5.3846
Nu with axial conduction (U b/alpha = 2), two / one: 8.237 / 5.385
Gap: 100 um; length: 20 mm; width: 10 mm
Mean speed: 0.5 m/s; inlet: 30 deg C
Flux per heated wall: 20 W/cm2
Water conductivity: 0.63 W/(m K); density: 990 kg/m3
Water heat capacity: 4180 J/(kg K); viscosity: 0.6 mPa s
Reynolds number (on 2b): 165; Prandtl: 3.98
Temperature scale q b/k: 31.75 K
One-sided: coefficient h = 1.696 W/(cm2 K)
One-sided: wall excess over bulk = 11.79 K
One-sided: bulk rise = 19.33 K; outlet wall = 61.1 deg C
One-sided: Nu within 5% of limit after 5.39 mm
One-sided: local Nu at outlet = 5.3852
One-sided: length-mean excess / developed = 0.939
One-sided: Nu with variable viscosity = 5.532 (+2.7 %)
Two-sided: coefficient h = 2.594 W/(cm2 K)
Two-sided: wall excess over bulk = 7.71 K
Two-sided: bulk rise = 38.66 K; outlet wall = 76.4 deg C
Two-sided: Nu within 5% of limit after 1.52 mm
Two-sided: local Nu at outlet = 8.2353
Two-sided: length-mean excess / developed = 0.983
Two-sided: Nu with variable viscosity = 8.325 (+1.1 %)
Insulated wall minus bulk: -4.08 K
Two-sided excess at half flux (same total heat): 3.85 K
Excess ratio one/two-sided, same total heat: 3.059
Scaled decay rates, lopsided / symmetric mode: 13.66 / 49.01
Their 1/e lengths: 2.40 / 0.67 mm
Velocity entrance length, rough: 0.38 mm
Viscosity sensitivity, rough: 1.8 %/K
Viscosity ratio inlet/outlet, two-sided: 2.01
Conductivity change, mid-length to outlet, two-sided: 2.9 %
Sideways heat diffusion reach: 156 um
Width share touched by side walls, rough: 5.1 %
Silicon wall: 130 W/(m K), 0.3 mm thick
Axial heat in silicon / wall heat, two-sided: 1.9 %
Nu change if lid brings 5 % of flux: +1.8 %
Pressure drop: 7.20 kPa
Viscous heat / wall heat, one-sided: 9.0e-05
Rayleigh number, one-sided: 0.76
Two-sided outlet wall, away from side walls, below 100 deg C by: 23.6 K
tests ok
```
